# Mean Core-Level Shift from Parabolic Depletion Bending with Exponential Photoelectron Escape

## Definitions and conventions

An n-type semiconductor fills $z>0$ behind a metal or silicide film whose interface with it is the plane $z=0$. The upward displacement of the bands from their bulk position is the energy $\varphi(z)$. A core level follows the same electrostatic potential as the bands, so its binding energy measured from the Fermi level is

$$E_B(z)=E_{B,\rm flat}-\varphi(z),$$

where $E_{B,\rm flat}$ is the value in the undisturbed bulk. Upward bending brings the level closer to the Fermi level and lowers its binding energy. For a p-type depletion layer the bands bend downward, and the shift has the opposite sign.

The interface value $V=\varphi(0)$ is the band bending. The barrier for electrons is $\Phi_B=V+(E_C-E_F)_{\rm bulk}$. The net donor density $N$ is uniform, $\varepsilon$ is the static permittivity, $e>0$ is the elementary charge, and $W$ is the depletion width.

Photoelectrons created at depth $z$ escape without energy loss with probability proportional to $e^{-z/L}$. Here $L=\lambda\cos\theta$, where $\lambda$ is the attenuation length along the path and $\theta$ the emission angle from the normal. All atoms of the semiconductor are taken to emit equally. A uniform film multiplies every substrate signal by the same factor, which cancels on normalization, so

$$\langle f\rangle=\frac1L\int_0^\infty f(z)\,e^{-z/L}\,dz .$$

The quantity sought is $\langle\varphi\rangle$, the shift of the centroid of the substrate line. Signals from the film and from chemically shifted interface atoms must be removed first. Silicon atoms in a silicide film also emit silicon core electrons, so this separation matters there.

## The depletion parabola

In full depletion the charge density is $eN$ for $0<z<W$ and zero beyond. The electrostatic potential $\psi$ obeys $\psi''=-eN/\varepsilon$. An electron has potential energy $-e\psi$, hence

$$\varphi''=\frac{e^2N}{\varepsilon}\equiv 2a\qquad(0<z<W).$$

The bulk is field-free, so $\varphi(W)=\varphi'(W)=0$. Integrating from $W$ towards the interface gives $\varphi'(z)=-2a(W-z)$, and then

$$\varphi(z)=a(W-z)^2=V\left(1-\frac zW\right)^2,\qquad V=aW^2,\qquad W=\sqrt{\frac{2\varepsilon V}{e^2N}} .$$

The size of the interface slope is $F=-\varphi'(0)=2aW=2V/W$. It is an energy per length; the electric field has magnitude $F/e$.

## The weighted mean

Let $\varphi$ and $\varphi'$ be continuous and vanish in the bulk. Since $e^{-z/L}/L$ is the derivative of $-e^{-z/L}$, integration by parts gives

$$\langle\varphi\rangle=\left[-\varphi e^{-z/L}\right]_0^\infty+\int_0^\infty\varphi' e^{-z/L}dz=\varphi(0)+L\langle\varphi'\rangle .$$

The same step applied to $\varphi'$ gives $\langle\varphi'\rangle=\varphi'(0)+L\langle\varphi''\rangle$. Therefore

$$\boxed{\;\langle\varphi\rangle=V-FL+L^2\langle\varphi''\rangle\;}$$

This identity does not assume a parabola. By Poisson's equation, its last term is proportional to the space charge averaged with the escape probability as weight. A jump in $\varphi''$, such as the one at $W$, is harmless because $\varphi'$ remains continuous.

For the depletion layer $\varphi''=2V/W^2$ up to $W$ and zero beyond, so

$$\langle\varphi''\rangle=\frac{2V}{W^2}\,\frac1L\int_0^W e^{-z/L}dz=\frac{2V}{W^2}\left(1-e^{-W/L}\right).$$

With $r=L/W$ and $FL=2rV$, the mean shift is

$$\boxed{\;\langle\varphi\rangle=V\left[1-2r+2r^2\left(1-e^{-1/r}\right)\right]\;}$$

## Expansion of the deviation

Subtraction from the interface value gives

$$V-\langle\varphi\rangle=V\left[2r-2r^2+2r^2e^{-1/r}\right].$$

For $r\to0^+$, $e^{-1/r}$ vanishes faster than any power of $r$. The asymptotic power series therefore has two terms, $2r-2r^2$, and all its higher coefficients are zero.

The first term is $FL$, the fall of the bands over one escape length at the interface slope. The second equals $-(e^2N/\varepsilon)L^2$: the slope weakens with depth, so the first term overstates the fall. The exponential term corrects for continuing the parabola beyond $W$, where it would rise again although the true bands are flat. The fraction of substrate signal from that flat region is $e^{-1/r}$.

The two-term form is unsafe once $L$ is a sizeable part of $W$. At $r=0.2$ it gives $\langle\varphi\rangle/V=0.680$ against the full 0.679. At $r=0.5$ it gives 0.500 against 0.432, and at $r=1$ it gives 1.000 against 0.264. Its minimum is at $r=1/2$, after which it rises, whereas the full mean keeps falling as deeper, less bent regions gain weight.

For long escape, put $u=z/W$ and expand the exponential:

$$\frac{\langle\varphi\rangle}{V}=\frac1r\int_0^1(1-u)^2e^{-u/r}du
=\frac1r\int_0^1(1-u)^2\left(1-\frac ur+\cdots\right)du
=\frac1{3r}-\frac1{12r^2}+\cdots$$

This form shows the limiting behaviour. The closed expression subtracts nearly equal numbers at large $r$, but in double precision it is still more accurate than these two terms at $r=100$, so it can be used in code for any realistic contact.

## Line spread and peak position

The distribution of depths also broadens the line. Define

$$I_n=\frac1r\int_0^1(1-u)^n e^{-u/r}du,\qquad I_0=1-e^{-1/r}.$$

One integration by parts gives, for $n\ge1$,

$$I_n=\left[-(1-u)^ne^{-u/r}\right]_0^1-n\int_0^1(1-u)^{n-1}e^{-u/r}du=1-nrI_{n-1}.$$

Since $\langle\varphi\rangle=VI_2$ and $\langle\varphi^2\rangle=V^2I_4$, the variance is $V^2(I_4-I_2^2)$. Without exponentially small terms,

$$I_4=1-4r+12r^2-24r^3+24r^4,\qquad I_2^2=1-4r+8r^2-8r^3+4r^4,$$

$$\frac{\mathrm{Var}(\varphi)}{V^2}=4r^2-16r^3+20r^4 .$$

The leading spread is thus $2rV=FL$, the same size as the leading deviation of the mean.

Let the recorded energy be $E_B(z)+\xi$, where the broadening $\xi$ has zero mean at every depth. Averaging leaves the centroid at $E_{B,\rm flat}-\langle\varphi\rangle$. The maximum of the line has no such protection, because the distribution of $\varphi$ is asymmetric. A Lorentzian has no finite first moment, so its centroid depends on the integration window. The safe procedure with a Lorentzian component is to fit the whole line,

$$S(E)\propto\frac1L\int_0^\infty G\big(E-E_{B,\rm flat}+\varphi(z)\big)e^{-z/L}dz,$$

with $G$ the line shape of a flat-band sample.

## Recovering the bending

Suppose $N$, $L$ and $E_{B,\rm flat}$ are known and the centroid gives $m=\langle\varphi\rangle$. Substituting $V=aW^2$ and $r=L/W$,

$$m=a\left[W^2-2WL+2L^2-2L^2e^{-W/L}\right]
=a\left[(W-L)^2+L^2-2L^2e^{-W/L}\right].$$

If $W>L$ and the exponential is small, dropping it gives

$$W\simeq L+\sqrt{m/a-L^2},\qquad V\simeq aW^2 .$$

To find the error, call the approximate root $W_*$. Then $(W_*-L)^2=(W-L)^2-2L^2e^{-W/L}$, so to first order $W_*-W=-L^2e^{-W/L}/(W-L)$. Multiplication by $dV/dW=2aW$ gives

$$\delta V\simeq-\frac{2Vr^2e^{-1/r}}{1-r}.$$

The short formula reads low. Its error estimate worsens as $r$ grows, and beyond $r\simeq0.61$ the square root is no longer real. The full equation can be solved by bisection for any $r$. At fixed $N$ and $L$,

$$\frac{dm}{dW}=\frac{2a}{L}\int_0^W(W-z)e^{-z/L}dz>0,$$

so there is one root for each positive $m$. Dividing by $dV/dW=2aW$ gives the sensitivity

$$\left(\frac{\partial m}{\partial V}\right)_{N,L}=I_1=1-r\left(1-e^{-1/r}\right).$$

A small error $\delta m$ in the centroid becomes $\delta m/I_1$ in the bending, which is larger because $I_1<1$.

## Worked example: nickel silicide on n-type silicon

The inputs are rough typical values: $\Phi_B=0.67$ eV, $N=10^{18}$ cm$^{-3}$, relative permittivity 11.7 and 300 K. With $k_BT=0.02585$ eV and conduction-band density of states $N_C=2.816\times10^{19}$ cm$^{-3}$,

$$(E_C-E_F)_{\rm bulk}=k_BT\ln(N_C/N)=0.0863\ \text{eV},$$

$$V=0.67-0.0863=0.5837\ \text{eV}.$$

The width formula gives $W=27.47$ nm. The slope is $F=2(0.5837)/27.47=0.0425$ eV/nm, a field of 0.425 MV/cm.

Three escape lengths are compared at the same $V$ and $N$: 3 nm for soft X-rays, 10 nm for hard X-rays at normal emission, and 5 nm for the latter tilted by $60^\circ$. For the 10 nm case $r=0.3640$, and

$$V-\langle\varphi\rangle=0.4249-0.1547+0.0099=0.280\ \text{eV}.$$

| Quantity (eV) | $L=3$ nm | 5 nm | 10 nm |
|---|---:|---:|---:|
| Mean shift | 0.470 | 0.410 | 0.304 |
| Deviation from $V$ | 0.114 | 0.174 | 0.280 |
| Standard deviation | 0.101 | 0.141 | 0.185 |
| Peak shift | 0.487 | 0.445 | 0.352 |

If the mean at 10 nm were taken for $V$, the inferred barrier would be $0.304+0.086=0.390$ eV instead of 0.67 eV. At 3 nm it would be 0.556 eV. The correction is therefore needed even for the soft X-ray case at this doping.

The peak row assumes Gaussian broadening of 0.40 eV full width at half maximum. At 10 nm the peak then lies 49 meV above the mean shift. Here $I_1=0.66$, so using the peak in place of the centroid would raise the inferred bending by about 74 meV, to first order. The offset depends strongly on the broadening: at 10 nm it is about 140 meV for a width of 0.20 eV and about 15 meV for 0.60 eV.

The short inversion returns 0.5837, 0.5835 and 0.5681 eV for the three lengths. The last is 16 meV low, as the error formula predicts; the full equation returns 0.5837 eV in each case. The complete values are in the numerical output below.

## Corrections to the model

**Mobile electrons.** With Boltzmann statistics, $\varphi''=2a(1-e^{-\varphi/k_BT})$. Multiplying by $\varphi'$ and integrating from the bulk gives

$$F^2=4a\left[V-k_BT\left(1-e^{-V/k_BT}\right)\right].$$

For $V\gg k_BT$ the slope is smaller than the depletion value by the factor $\sqrt{1-k_BT/V}$, here 0.978. At 3 nm this reduces $FL$ by 2.9 meV, which accounts for the computed rise of the mean. At 10 nm the reduction is 9.5 meV, but the electrons also reduce the space-charge term, and the net rise is 7.2 meV. The smooth edge also replaces the sharp cutoff behind the term $e^{-1/r}$, so that term belongs to the full-depletion model.

**Core-hole screening.** The film screens the hole left by photoemission. For a perfect conductor, the classical image energy is $-e^2/(16\pi\varepsilon z)$. It lowers the binding energy and so adds to the apparent upward shift. With the contribution from depths below a cutoff of 0.3 nm set to zero, its average over the whole substrate signal is 19, 14 and 9 meV for the three lengths. This is a rough estimate: doubling the cutoff lowers the 3 nm value by about a third, and the use of bulk permittivity so near the interface adds further uncertainty.

**Random donors.** Let $\rho$ be the lateral distance from a donor at depth $z'$, and put $A=|z-z'|$, $B=z+z'$. With its image in the metal, the donor lowers the electron energy by

$$v=\kappa\left(\frac1{\sqrt{\rho^2+A^2}}-\frac1{\sqrt{\rho^2+B^2}}\right),\qquad \kappa=\frac{e^2}{4\pi\varepsilon}.$$

The lateral integral of $v$ is $2\pi\kappa(B-A)=4\pi\kappa\min(z,z')$. Summing over uniformly distributed donors gives

$$4\pi\kappa N\left[\int_0^z z'dz'+z(W-z)\right]=2a\left(Wz-\frac{z^2}{2}\right)=V-\varphi(z).$$

Independent random positions thus reproduce the parabola on average, if $W$ is held fixed. They add width without moving the mean at this level. The variance at depth $z$ is $N\int v^2d^3r$. Its lateral part follows from

$$\int_0^\infty\rho\left(\frac{v}{\kappa}\right)^2d\rho=\ln\frac{(A+B)^2}{4AB},$$

obtained by expanding the square and integrating in $\rho^2$. Integration over donor depth gives a spread of 39 meV at $z=10$ nm, small beside the 185 meV spread from bending.

**Escape length and doping.** A 10% increase in $L$ at fixed $V$ and $N$ lowers the mean by 10, 13 and 15 meV for the three lengths. Because $r\propto L\sqrt N$ at fixed $V$, a 21% increase in $N$ has the same effect. In the 10 nm case, either change, if unrecognized, makes the inferred bending about $15.5/0.66\simeq24$ meV too low. Elastic scattering can also make the escape law non-exponential, especially at large tilt.

**Bulk Fermi level.** Treating the donors as isolated levels 45 meV below the conduction band lowers $V$ by 7 meV through incomplete ionization. Degeneracy raises it by 0.3 meV.

**X-ray photovoltage.** If the film floats electrically, collected electron-hole pairs reduce the bending. An ideal thermionic diode gives

$$V_{\rm pv}=k_BT\ln(1+J/J_0),$$

with $V_{\rm pv}$ as an energy, $J$ the photocurrent density and $J_0=6.0\times10^{-5}$ A/cm$^2$ for the 0.67 eV barrier and the free-electron Richardson constant. A conducting film is one equipotential, so $J$ and the fluxes below are averages over the whole contact area, not values inside the beam spot. Assume 6000 eV photons, 3.6 eV per pair and collection of every pair. A flux of $10^{10}$ photons cm$^{-2}$ s$^{-1}$ then gives 1 meV, but $10^{15}$ gives 217 meV. At the latter value the 10 nm mean, referred to the Fermi level of the substrate bulk, would fall from 0.304 to 0.167 eV. This is an upper estimate within the diode model, because $J_0$ was computed without image-force lowering of the barrier. Including that lowering, with the interface field reduced by the photovoltage itself, gives about 150 meV at the higher flux and a 10 nm mean of 0.208 eV. With complete collection at the higher flux, this is the largest of the model corrections estimated in this section; at the lower flux it is about 1 meV or less. Incomplete collection and extra leakage reduce it by an amount that depends on the sample, so the line position should be checked against beam intensity, with the film grounded to the substrate where possible.

**Transport barrier.** Image-force lowering is $\sqrt{\kappa F}=72$ meV. It acts on an electron crossing the interface and is not part of $\varphi$, so a current measurement can give a lower barrier than the electrostatic one. The tunnelling energy $E_{00}=(e\hbar/2)\sqrt{N/(m^*\varepsilon)}$ is 12.5 meV for $m^*=0.19\,m_e$, the transverse mass, which applies to four of the six conduction valleys at a (100) interface. This is about half of $k_BT$, so tunnelling adds substantially to the current. A rough WKB estimate through the image-lowered parabolic barrier raises the dark saturation current about sixfold for the transverse mass and about twofold for the longitudinal mass. It lowers the photovoltage at the higher flux from 150 meV to roughly 110 meV, or to roughly 90 meV with the Richardson constant of (100) n-type silicon, which is about twice the free-electron value. The 150 meV figure is therefore still an upper estimate.

## Use on real contacts

The chosen doping is high for a rectifying silicon diode and low for an ohmic source or drain contact. At $10^{16}$ cm$^{-3}$, with $V$ held at 0.5837 eV and $L=10$ nm, $r$ falls tenfold to 0.036 and the deviation to about 0.04 eV. At $10^{20}$ cm$^{-3}$ the same scaling gives $r=3.6$; the expansion fails, and the non-degenerate statistics used here fail as well. Silicide growth can also redistribute dopants near the interface, which breaks the assumption of uniform $N$. The boxed identity for general bending still holds, but $F$ and $\langle\varphi''\rangle$ must then come from the actual dopant profile. The 21% doping change above sizes a uniform error, not a narrow pile-up at the interface.

## Computed results

```
INPUTS (rough values, NiSi on n-type Si)
temperature (K): 300
barrier (eV): 0.67
donor density (cm^-3): 1.0e+18
relative permittivity: 11.7
density-of-states mass, tunnelling mass (m_e): 1.08  0.19
donor depth (eV): 0.045
instrument FWHM (eV): 0.40
hole-image cutoff (nm): 0.3
photon energy, energy per pair (eV): 6000.0  3.6
fluxes (1/cm^2/s): 1e+10  1e+15
DEPLETION LAYER
thermal energy kT (eV): 0.02585
conduction-band density of states (cm^-3): 2.816e+19
bulk E_C - E_F (eV): 0.0863
band bending V (eV): 0.5837
depletion width W (nm): 27.47
interface field (MV/cm): 0.425
COLUMNS: soft normal | hard tilted 60 deg | hard normal
escape length L (nm): 3.0  5.0  10.0
r = L/W: 0.1092  0.1820  0.3640
mean shift (eV): 0.4701  0.4098  0.3035
deviation V - mean (eV): 0.1136  0.1740  0.2802
first-order term 2rV (eV): 0.1275  0.2125  0.4249
second-order term -2r^2 V (eV): -0.0139  -0.0387  -0.1547
exponential term (eV): 0.000001  0.000159  0.009913
signal fraction from beyond W: 0.00011  0.00411  0.06409
standard deviation of shift (eV): 0.1006  0.1409  0.1849
peak shift after broadening (eV): 0.4870  0.4452  0.3524
peak minus mean (eV): 0.0168  0.0355  0.0488
V recovered, exponential dropped (eV): 0.5837  0.5835  0.5681
V recovered, full relation (eV): 0.5837  0.5837  0.5837
FRACTION mean/V: r, exact, two-term form
  0.05  0.90500  0.90500
  0.10  0.82000  0.82000
  0.20  0.67946  0.68000
  0.50  0.43233  0.50000
  1.00  0.26424  1.00000
NEGLECTED EFFECTS (same columns where three values)
mobile electrons, change of mean (meV): 2.85  4.61  7.22
core-hole image, change of mean (meV): 18.7  14.1  9.1
10% longer L, change of mean (meV): -9.8  -13.3  -15.5
random donors, rms spread at z = L (meV): 23.2  29.4  39.4
incomplete ionization, drop of V (meV): 6.97
degeneracy, rise of V (meV): 0.32
thermionic saturation current (A/cm^2): 6.01e-05
photovoltage bound, weak beam (meV): 1.12
photovoltage bound, focused beam (meV): 217.2
mean shift at focused-beam bound (eV): 0.2794  0.2364  0.1670
image-force lowering of transport barrier (meV): 72.3
tunnelling energy E00 (meV): 12.5
```
